# Gallium-vacancy interdiffusion: response to electron density and As4 pressure: a program that tests the result

```python
# RESULT UNDER TEST: if dilute triply negative gallium vacancies carry the
# interdiffusion in GaAs/AlGaAs, and the free electrons are non-degenerate
# and all charges behave ideally, then at fixed temperature
#     D is proportional to n**3 * P**(1/4),
# n = free-electron density at the anneal temperature, P = As4 partial pressure.
# Tenfold n and sixteenfold P therefore multiply D by 2000.
# eta = Fermi level above the Gamma conduction edge, in units of kT.
# Band, gas and jump parameters are rough typical values for GaAs.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import erf, gammaln

temperature = 1100.0                       # K
kT = const.k * temperature / const.e       # eV
n_before, n_after = 1.5e17, 1.5e18         # cm^-3
p_before, p_after = 40.0, 640.0            # Torr, As4 partial pressure
n_ratio, p_ratio = n_after / n_before, p_after / p_before
ideal_ratio = n_ratio**3 * p_ratio**0.25

# ---------- electrons and holes ----------
valleys = [(0.06, 0.0), (0.55, 0.30), (0.85, 0.45)]  # DOS mass, offset in eV
hole_mass, gap = 0.5, 1.0                            # electron masses, eV
free_dos = 2e-6 * (2 * np.pi * const.m_e * const.k * temperature
                   / const.h**2)**1.5                # cm^-3 at unit mass
y_grid = np.linspace(0.0, 8.0, 1601)
y_step = y_grid[1] - y_grid[0]


def electron_density(eta):
    """Fermi-Dirac density summed over valleys; energy / kT = y**2."""
    total = 0.0
    for mass, offset in valleys:
        f = 2 * y_grid**2 / (1 + np.exp(y_grid**2 - eta + offset / kT))
        integral = y_step * (f.sum() - 0.5 * (f[0] + f[-1]))
        total += free_dos * mass**1.5 * 2 / np.sqrt(np.pi) * integral
    return total


def hole_density(eta):
    return free_dos * hole_mass**1.5 * np.exp(-eta - gap / kT)


def fermi_level(n):
    return brentq(lambda e: np.log(electron_density(e) / n), -25, 5,
                  xtol=1e-13)


def electrons_from_donors(donors):
    eta = brentq(lambda e: (electron_density(e) - hole_density(e)
                            - donors) / 1e17, -12, 3, xtol=1e-13)
    return electron_density(eta)


# ---------- vacancy number from its partition function ----------
def gas_potential(pressure_torr):
    """As4 chemical potential / kT as a free-energy difference at fixed V."""
    count = 1.0e6
    volume = count * const.k * temperature / (pressure_torr * const.torr)

    def log_z(m):
        return m * np.log(volume / 1e-30) - gammaln(m + 1)
    return log_z(count) - log_z(count + 1)


def gallium_potential(pressure_torr):
    """Solid GaAs fixes mu_Ga + mu_As; its constant is set to zero."""
    return -gas_potential(pressure_torr) / 4


def vacancy_fraction(eta, pressure, species):
    """species: list of (electrons captured, formation constant / kT)."""
    mu_ga = gallium_potential(pressure)
    weight = sum(np.exp(-(g + mu_ga - q * eta)) for q, g in species)
    atoms, v = 1.0e5, np.arange(0, 400)
    log_w = (gammaln(atoms + v + 1) - gammaln(atoms + 1) - gammaln(v + 1)
             + v * np.log(weight))
    w = np.exp(log_w - log_w.max())
    return (v * w).sum() / w.sum() / atoms


def species_with_shares(eta, pressure, shares, total=1e-8):
    """Formation constants that give the stated shares at a start state."""
    mu_ga = gallium_potential(pressure)
    return [(q, q * eta - mu_ga - np.log(total * s)) for q, s in shares]


# dilute electrons: the power law must emerge, factor by factor
low, high = fermi_level(1e13), fermi_level(1e14)
triple = species_with_shares(low, p_before, [(3, 1.0)])
start = vacancy_fraction(low, p_before, triple)
by_electrons = vacancy_fraction(high, p_before, triple) / start
by_pressure = vacancy_fraction(low, p_after, triple) / start
by_both = vacancy_fraction(high, p_after, triple) / start
assert abs(by_electrons / n_ratio**3 - 1) < 2e-4
assert abs(by_pressure / p_ratio**0.25 - 1) < 2e-4
assert abs(by_both / ideal_ratio - 1) < 2e-4

# some vacancies doubly negative at the start
mixed_ratio = {}
for share in (0.1, 0.5):
    mix = species_with_shares(low, p_before, [(2, share), (3, 1 - share)])
    mixed_ratio[share] = (vacancy_fraction(high, p_after, mix)
                          / vacancy_fraction(low, p_before, mix))
    law = p_ratio**0.25 * (share * n_ratio**2 + (1 - share) * n_ratio**3)
    assert abs(mixed_ratio[share] / law - 1) < 2e-4


# ---------- atoms moved by vacancies on the fcc sublattice ----------
def vacancy_walk(vacancies, rng, side=8, copies=500, attempts_each=4096):
    """Return atomic D in (neighbour distance)^2 * jump rate, and f."""
    half = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1],
                     [1, -1, 0], [0, 1, -1], [-1, 0, 1]])
    moves = np.vstack([half, -half])       # primitive-cell coordinates
    sites = side**3
    xyz = np.array(np.unravel_index(np.arange(sites), (side,) * 3)).T
    near = (xyz[:, None, :] + moves[None, :, :]) % side
    near = (near[..., 0] * side + near[..., 1]) * side + near[..., 2]
    label = rng.random((copies, sites)).argsort(axis=1)
    where = label.argsort(axis=1)[:, :vacancies].copy()
    shift = np.zeros((copies, sites, 3), dtype=np.int64)
    rows, jumps = np.arange(copies), 0
    for _ in range(vacancies * attempts_each):
        vac = rng.integers(0, vacancies, copies)
        way = rng.integers(0, 12, copies)
        old = where[rows, vac]
        new = near[old, way]
        atom = label[rows, new]
        ok = atom >= vacancies             # a vacancy cannot swap with another
        r, vac, atom, old, new = rows[ok], vac[ok], atom[ok], old[ok], new[ok]
        label[r, old] = atom
        label[r, new] = vac
        where[r, vac] = new
        shift[r, atom] -= moves[way[ok]]
        jumps += len(r)
    i, j, k = np.moveaxis(shift[:, vacancies:], 2, 0)
    square = i * i + j * j + k * k + i * j + j * k + k * i
    elapsed = attempts_each / 12.0         # in units of 1 / jump rate
    return square.mean() / (6 * elapsed), square.sum() / jumps


random = np.random.default_rng(7)
d_one, f_one = vacancy_walk(1, random)
d_four, f_four = vacancy_walk(4, random)
# 3 percent covers sampling noise, vacancy blocking and the finite box
assert abs(d_four / d_one / 4 - 1) < 0.03
assert abs(f_four / f_one - 1) < 0.03
# D = f x_V a^2 w, with a^2 equal to twice the squared neighbour distance
assert abs(d_one / (2 * f_one / 8**3) - 1) < 0.01

# ---------- worked anneal of a quantum well ----------
d_before = 5e-20                           # cm^2/s, rough starting value
d_after = d_before * ideal_ratio
hours, well_width, barrier_al = 10.0, 10.0, 0.30     # h, nm, fraction
seconds = hours * 3600
length_before = np.sqrt(d_before * seconds) * 1e7    # nm
length_after = np.sqrt(d_after * seconds) * 1e7      # nm


def centre_aluminium(length):
    return barrier_al * (1 - erf(well_width / (4 * length)))


cells, dx = 1200, 0.25                     # grid of 300 nm, sealed ends
diagonal = -2.0 * np.ones(cells)
diagonal[[0, -1]] = -1.0
rates, modes = eigh_tridiagonal(diagonal, np.ones(cells - 1))
position = (np.arange(cells) - (cells - 1) / 2) * dx
profile = np.where(abs(position) < well_width / 2, 0.0, barrier_al)
for length in (length_before, length_after):
    later = modes @ (np.exp(rates * (length / dx)**2) * (modes.T @ profile))
    middle = later[cells // 2 - 1:cells // 2 + 1].mean()
    assert abs(middle - centre_aluminium(length)) < 1e-4

# ---------- size of some neglected effects ----------
# Pairing of vacancies with ionized donors is left out and can matter more.
eta_before, eta_after = fermi_level(n_before), fermi_level(n_after)
real = species_with_shares(eta_before, p_before, [(3, 1.0)])
fermi_ratio = (vacancy_fraction(eta_after, p_after, real)
               / vacancy_fraction(eta_before, p_before, real))
degeneracy_factor = fermi_ratio / ideal_ratio

n_intrinsic = electrons_from_donors(0.0)
donors_before = n_before - hole_density(eta_before)
donors_after = n_after - hole_density(eta_after)
for n, donors in ((n_before, donors_before), (n_after, donors_after)):
    assert abs((n - n_intrinsic**2 / n) / donors - 1) < 0.02
n_ten_donors = electrons_from_donors(10 * donors_before)
donor_ratio = (n_ten_donors / n_before)**3 * p_ratio**0.25

# linear screening: r*potential obeys u'' = u (lengths in screening lengths);
# the slope at the origin is the potential of the cloud at the charge
h, points = 0.01, 2000
bands = np.ones((3, points))
bands[1] = -(2 + h * h)
source = np.zeros(points)
source[0] = -1.0
u = solve_banded((1, 1), bands, source)
cloud_potential = (-3 + 4 * u[0] - u[1]) / (2 * h)
assert abs(cloud_potential + 1) < 1e-3

permittivity = 13 * const.epsilon_0


def screening(n, eta):
    """Screening length in nm and energy gain of a unit charge in eV."""
    carriers = (n + hole_density(eta)) * 1e6
    size = np.sqrt(permittivity * const.k * temperature
                   / (const.e**2 * carriers))
    return size * 1e9, const.e / (8 * np.pi * permittivity * size)


debye_before, gain_before = screening(n_before, eta_before)
debye_after, gain_after = screening(n_after, eta_after)
# vacancy gains 3**2 units, the three free electrons lose 3 * 1 units
screening_factor = np.exp((3**2 - 3) * (gain_after - gain_before) / kT)

as2_constant = 1.0                         # Torr, P(As2)^2 / P(As4), rough
total_before = p_before + np.sqrt(as2_constant * p_before)
p_if_total = brentq(lambda p: p + np.sqrt(as2_constant * p)
                    - p_ratio * total_before, 1, 5000)
total_pressure_factor = (p_if_total / p_before)**0.25

lattice, barrier, attempt = 0.565e-7, 1.7, 1e13      # cm, eV, 1/s, rough
jump_rate = attempt * np.exp(-barrier / kT)
x_vacancy = d_after / (f_one * lattice**2 * jump_rate)
vacancy_density = x_vacancy * 4 / lattice**3
charge_share = 3 * vacancy_density / n_after
assert x_vacancy < 1e-3                    # vacancies are dilute

# ---------- output ----------
print(f"temperature: {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"electron density before, after: {n_before:.2e}, {n_after:.2e} cm^-3")
print(f"As4 pressure before, after: {p_before:.0f}, {p_after:.0f} Torr")
print(f"factor from electrons, formula: {n_ratio**3:.1f}")
print(f"factor from pressure, formula: {p_ratio**0.25:.3f}")
print(f"total factor, formula: {ideal_ratio:.1f}")
print(f"partition sum, dilute, electrons only: {by_electrons:.2f}")
print(f"partition sum, dilute, pressure only: {by_pressure:.5f}")
print(f"partition sum, dilute, both: {by_both:.2f}")
print(f"walk: D(4 vacancies)/D(1 vacancy) = {d_four / d_one:.3f}")
print(f"walk: correlation factor, 1 and 4: {f_one:.3f}, {f_four:.3f}")
print(f"D before, after: {d_before:.2e}, {d_after:.2e} cm^2/s")
print(f"anneal time: {hours:.0f} h = {seconds:.0f} s")
print(f"well width: {well_width:.0f} nm, barrier Al: {barrier_al:.2f}")
print(f"sqrt(D t) before, after: {length_before:.3f}, {length_after:.2f} nm")
print(f"length ratio: {length_after / length_before:.2f}")
print(f"centre Al fraction before: {centre_aluminium(length_before):.4f}")
print(f"centre Al fraction after: {centre_aluminium(length_after):.4f}")
print(f"time for the old mixing at new D: {seconds / ideal_ratio:.1f} s")
print("-- some neglected effects (rough parameters) --")
print(f"band gap: {gap:.2f} eV, hole mass: {hole_mass:.2f} m_e")
for name, (mass, offset) in zip(("Gamma", "L", "X"), valleys):
    print(f"{name} valley: mass {mass:.2f} m_e, offset {offset:.2f} eV")
print(f"intrinsic density: {n_intrinsic:.3e} cm^-3")
print(f"Fermi level before: {eta_before * kT:.4f} eV from Gamma edge")
print(f"Fermi level after: {eta_after * kT:.4f} eV from Gamma edge")
print(f"degeneracy multiplies the factor by {degeneracy_factor:.3f}")
print(f"total factor with degeneracy: {fermi_ratio:.0f}")
print(f"relative permittivity: {permittivity / const.epsilon_0:.0f}")
print(f"screening length: {debye_before:.1f}, {debye_after:.1f} nm")
print(f"unit-charge gain: {gain_before:.5f}, {gain_after:.5f} eV")
print(f"linear carrier screening multiplies the factor by {screening_factor:.3f}")
print(f"with degeneracy and this screening: {fermi_ratio * screening_factor:.0f}")
print(f"10% doubly negative at start: factor {mixed_ratio[0.1]:.0f}")
print(f"50% doubly negative at start: factor {mixed_ratio[0.5]:.0f}")
print(f"net donors needed before: {donors_before:.3e} cm^-3")
print(f"net donors needed after: {donors_after:.3e} cm^-3")
print(f"ratio of donors needed: {donors_after / donors_before:.1f}")
print(f"tenfold donors instead: n = {n_ten_donors:.3e} cm^-3")
print(f"tenfold donors instead: total factor (very gap-sensitive) {donor_ratio:.0f}")
print(f"As2-As4 constant P(As2)^2/P(As4): {as2_constant:.1f} Torr")
print(f"16x total pressure instead: As4 = {p_if_total:.0f} Torr")
print(f"16x total pressure: pressure factor {total_pressure_factor:.3f}")
print(f"lattice constant: {lattice * 1e7:.3f} nm")
print(f"jump barrier: {barrier:.1f} eV, attempt rate: {attempt:.0e} 1/s")
print(f"jump rate to one neighbour: {jump_rate:.3e} 1/s")
print(f"vacancy site fraction after: {x_vacancy:.2e}")
print(f"vacancy density after: {vacancy_density:.2e} cm^-3")
print(f"isolated vacancy charge / electron charge: {100 * charge_share:.2f} %")
print("all good")
```

Printed output:

```
temperature: 1100 K, kT = 0.0948 eV
electron density before, after: 1.50e+17, 1.50e+18 cm^-3
As4 pressure before, after: 40, 640 Torr
factor from electrons, formula: 1000.0
factor from pressure, formula: 2.000
total factor, formula: 2000.0
partition sum, dilute, electrons only: 1000.02
partition sum, dilute, pressure only: 2.00000
partition sum, dilute, both: 2000.05
walk: D(4 vacancies)/D(1 vacancy) = 4.002
walk: correlation factor, 1 and 4: 0.785, 0.785
D before, after: 5.00e-20, 1.00e-16 cm^2/s
anneal time: 10 h = 36000 s
well width: 10 nm, barrier Al: 0.30
sqrt(D t) before, after: 0.424, 18.97 nm
length ratio: 44.72
centre Al fraction before: 0.0000
centre Al fraction after: 0.2557
time for the old mixing at new D: 18.0 s
-- some neglected effects (rough parameters) --
band gap: 1.00 eV, hole mass: 0.50 m_e
Gamma valley: mass 0.06 m_e, offset 0.00 eV
L valley: mass 0.55 m_e, offset 0.30 eV
X valley: mass 0.85 m_e, offset 0.45 eV
intrinsic density: 1.054e+17 cm^-3
Fermi level before: -0.3615 eV from Gamma edge
Fermi level after: -0.1408 eV from Gamma edge
degeneracy multiplies the factor by 1.081
total factor with degeneracy: 2163
relative permittivity: 13
screening length: 17.4, 6.7 nm
unit-charge gain: 0.00318, 0.00824 eV
linear carrier screening multiplies the factor by 1.378
with degeneracy and this screening: 2980
10% doubly negative at start: factor 1820
50% doubly negative at start: factor 1100
net donors needed before: 7.600e+16 cm^-3
net donors needed after: 1.493e+18 cm^-3
ratio of donors needed: 19.6
tenfold donors instead: n = 7.741e+17 cm^-3
tenfold donors instead: total factor (very gap-sensitive) 275
As2-As4 constant P(As2)^2/P(As4): 1.0 Torr
16x total pressure instead: As4 = 714 Torr
16x total pressure: pressure factor 2.056
lattice constant: 0.565 nm
jump barrier: 1.7 eV, attempt rate: 1e+13 1/s
jump rate to one neighbour: 1.626e+05 1/s
vacancy site fraction after: 2.45e-07
vacancy density after: 5.44e+15 cm^-3
isolated vacancy charge / electron charge: 1.09 %
all good
```
